# Time-Integrated Interstitial Excess from Clusters Dissolving Beneath an Absorbing Surface: verification in Python

```python
"""
Result under test: immobile interstitial clusters (dose Q, mean depth R) dissolve
below a perfectly absorbing surface, with no bulk sink. Then, beyond the source,
    integral over all time of (C - C_eq) dt = Q * R / D.
C: free interstitial concentration, C_eq: its equilibrium value, D: diffusivity.
u = C - C_eq (free excess), N = interstitials held in clusters, T = empty traps,
W = time integral of D*u, B = dopant marker.
Reduced units: length = projected range, dose = Q, D = 1 unless stated.
"""
import numpy as np
from scipy import sparse, constants
from scipy.integrate import quad, solve_ivp
from scipy.stats import norm

# Rough typical values for a silicon self-implant and a boron marker at 800 C
temp_c = 800.0
dose = 5e13              # cm^-2
range_nm = 60.0
straggle_nm = 25.0
lifetime_s = 60.0
anneal_s = 600.0
d_int = 2e-7             # cm^2/s
c_eq = 4e9               # cm^-3
d_boron = 4e-17          # cm^2/s, equilibrium boron diffusivity
marker_nm = 300.0
marker_sigma_nm = 10.0
marker_peak = 1e17       # cm^-3
surface_len_nm = 5.0     # D / surface recombination velocity
trap_density = 1e16      # cm^-3, permanent traps, one interstitial each
vac_eq = 1e11            # cm^-3, vacancies pinned at equilibrium
vac_mobility_ratio = 1.0  # vacancy diffusivity / interstitial diffusivity
capture_nm = 0.5
wafer_nm = 7e5
n_intrinsic = 2e18       # cm^-3 at the anneal temperature

SIGMA = straggle_nm / range_nm
PROBE = marker_nm / range_nm


def profile(x):
    """Initial cluster profile: Gaussian cut off at the surface, unit dose."""
    return norm.pdf(x, 1.0, SIGMA) / norm.cdf(1.0 / SIGMA)


MEAN = quad(lambda x: x * profile(x), 0, 6)[0]


def simulate(t_end, tau=1.0, recapture=0.0, surf_len=0.0, loss=0.0,
             traps=0.0, trap_rate=0.0, absorbing_back=False,
             diff=lambda t: 1.0, length=20.0, x_fine=3.0, n_coarse=90,
             dopant_ratio=0.0, gain=0.0):
    """Finite-volume evolution in time of u, N, T, W and B."""
    dx = 0.05
    faces = np.r_[np.arange(round(x_fine / dx)) * dx,
                  np.geomspace(x_fine, length, n_coarse + 1)]
    x = 0.5 * (faces[1:] + faces[:-1])
    h = np.diff(faces)
    n = len(x)
    link = 1.0 / np.diff(x)
    left = np.r_[1.0 / (x[0] + surf_len), link]
    right = np.r_[link, 1.0 / (length - x[-1]) if absorbing_back else 0.0]
    lap = sparse.diags([link / h[1:], -(left + right) / h, link / h[:-1]],
                       [-1, 0, 1], format="csr")
    eye = sparse.identity(n, format="csr")
    zero = sparse.csr_matrix((n, n))

    def rhs(t, y):
        u, N, T, W, B = y.reshape(5, n)
        release = N / tau - recapture * u * N
        caught = trap_rate * u * T
        return np.concatenate([
            diff(t) * (lap @ u) + release - loss * u - caught,
            -release, -caught, diff(t) * u,
            dopant_ratio * (lap @ (B * (1 + gain * u)))])

    def jac(t, y):
        u, N, T, W, B = y.reshape(5, n)
        dg = sparse.diags
        return sparse.bmat([
            [diff(t) * lap - dg(recapture * N + loss + trap_rate * T),
             dg(1 / tau - recapture * u), dg(-trap_rate * u), None, None],
            [dg(recapture * N), dg(recapture * u - 1 / tau), None, None, None],
            [dg(-trap_rate * T), None, dg(-trap_rate * u), None, None],
            [diff(t) * eye, None, None, zero, None],
            [dopant_ratio * (lap @ dg(gain * B)), None, None, None,
             dopant_ratio * (lap @ dg(1 + gain * u))]], format="csc")

    s0 = marker_sigma_nm / range_nm
    y0 = np.concatenate([np.zeros(n), profile(x), np.full(n, traps),
                         np.zeros(n), norm.pdf(x, PROBE, s0)])
    atol = np.repeat([1e-8 / max(1.0, tau), 1e-8, 1e-8, 1e-8, 1e-7], n)
    sol = solve_ivp(rhs, (0, t_end), y0, method="BDF", jac=jac,
                    rtol=1e-6, atol=atol)
    assert sol.success, sol.message
    return x, h, sol.t, sol.y.reshape(5, n, -1)


def final_integral(run, position=PROBE):
    return np.interp(position, run[0], run[3][3][:, -1])


def check(name, found, expected, rel):
    assert abs(found - expected) <= rel * abs(expected), (name, found, expected)


# Time integral of the half-space Green function, by quadrature with t = 1/s^2
def green_time_integral(x, y, d):
    def f(s):
        if s == 0.0:
            return x * y / (d * np.sqrt(np.pi * d))
        return (2 / s**2 / np.sqrt(4 * np.pi * d)
                * np.exp(-(x - y)**2 * s**2 / (4 * d))
                * -np.expm1(-x * y * s**2 / d))
    return quad(f, 0, np.inf, limit=200)[0]


for x_test, y_test, d_test in [(3.0, 1.0, 0.7), (0.4, 1.3, 2.5)]:
    check("Green", green_time_integral(x_test, y_test, d_test),
          min(x_test, y_test) / d_test, 1e-6)
green_value = green_time_integral(3.0, 1.0, 0.7)

# Same integral for two very different dissolution kinetics
T_END = 2500.0
fast = simulate(T_END)
slow = simulate(T_END, tau=40.0, recapture=10.0)
w_fast, w_slow = final_integral(fast), final_integral(slow)
check("fast release", w_fast, MEAN, 1e-3)
check("release with recapture", w_slow, MEAN, 1e-3)
cell = np.argmin(abs(fast[0] - PROBE))
peak_fast, peak_slow = fast[3][0][cell].max(), slow[3][0][cell].max()
assert peak_fast > 5 * peak_slow
inside = quad(lambda y: min(0.9, y) * profile(y), 0, 6, points=[0.9])[0]
w_inside = final_integral(slow, 0.9)
check("inside source", w_inside, inside, 3e-3)


# Identity at finite time, and the first moment of free plus clustered excess
def midway(run, time):
    """Return time, D*u integral in the probe's cell, drop of M, first moment, back term."""
    x, h, t, fields = run
    j = min(np.searchsorted(t, time), len(t) - 1)
    c = np.argmin(abs(x - PROBE))
    total = fields[0][:, j] + fields[1][:, j]
    drop = MEAN - np.sum(h * np.minimum(x[c], x) * total)
    return t[j], fields[3][c, j], drop, np.sum(h * x * total), fields[3][-1, j]


# The deep box stands for the half-space: nothing reaches its back in this time
deep = simulate(200.0, tau=40.0, recapture=10.0, length=400.0)
t_deep, w_deep, drop_deep, moment_deep, back_deep = midway(deep, 200.0)
t_box, w_box, drop_box, moment_box, back_box = midway(slow, 200.0)
for w_mid, m_drop in [(w_deep, drop_deep), (w_box, drop_box)]:
    assert 0.05 < w_mid < 0.95
    check("finite-time identity", w_mid, m_drop, 2e-3)
check("first moment, half-space", moment_deep, MEAN, 2e-3)
check("first moment, reflecting back", moment_box, MEAN - back_box, 2e-3)

# What happens when one condition fails
w_surf = final_integral(simulate(T_END, surf_len=0.3))
check("finite surface rate", w_surf, MEAN + 0.3, 2e-3)
w_back = final_integral(simulate(T_END, absorbing_back=True))
check("absorbing back", w_back, MEAN * (1 - PROBE / 20.0), 2e-3)
lam = 3.0
w_sink = final_integral(simulate(T_END, loss=1 / lam**2))
sink_formula = lam * np.exp(-PROBE / lam) * quad(
    lambda y: profile(y) * np.sinh(y / lam), 0, 6)[0]
check("linear sink", w_sink, sink_formula, 5e-3)
w_ramp = final_integral(simulate(T_END, diff=lambda t: 1 - 0.8 * np.exp(-t / 10)))
check("changing diffusivity", w_ramp, MEAN, 2e-3)
front = 8.0
w_trap = final_integral(simulate(T_END, traps=2 * MEAN / front**2, trap_rate=2000.0))
trap_formula = MEAN * (1 - PROBE / front)**2
check("saturable traps (sharp-front limit)", w_trap, trap_formula, 0.03)

# Worked example, by formula
nm = 1e-7  # cm
range_cm = range_nm * nm
depth_cm = MEAN * range_cm
excess_integral = dose * depth_cm / d_int
equivalent_s = excess_integral / c_eq
boron_dt = d_boron * (anneal_s + equivalent_s)
spread_nm = np.sqrt(2 * boron_dt) / nm
spread_eq_nm = np.sqrt(2 * d_boron * anneal_s) / nm

# Worked example, by simulation over the actual anneal time
unit_s = range_cm**2 / d_int
gain_ex = dose / range_cm / c_eq
example = simulate(anneal_s / unit_s, tau=lifetime_s / unit_s,
                   length=wafer_nm / range_nm, x_fine=10.0, n_coarse=80,
                   dopant_ratio=d_boron / d_int, gain=gain_ex)
xe, he, te, fe = example
w_example = final_integral(example)
missing = 1 - w_example / MEAN
missing_formula = (marker_nm * nm / np.sqrt(np.pi * d_int * anneal_s)
                   + np.exp(-anneal_s / lifetime_s))
check("missing late part", missing, missing_formula, 0.15)
peak_super = 1 + gain_ex * fe[0][np.argmin(abs(xe - PROBE))].max()


def variance(b):
    w = he * b / np.sum(he * b)
    return np.sum(w * xe**2) - np.sum(w * xe)**2


spread_sim_nm = range_nm * np.sqrt(variance(fe[4][:, -1]) - variance(fe[4][:, 0]))
check("marker broadening", spread_sim_nm, spread_nm, 0.02)

# Sizes of the neglected effects for the example
surf_change = surface_len_nm * nm / depth_cm
front_nm = np.sqrt(2 * dose * depth_cm / trap_density) / nm
trap_factor = (1 - marker_nm / front_nm)**2
spread_trap_nm = np.sqrt(2 * d_boron * (anneal_s + trap_factor * equivalent_s)) / nm
sink_cm = 1 / np.sqrt(4 * np.pi * capture_nm * nm * (1 + vac_mobility_ratio) * vac_eq)
vac_factor = (np.sinh(depth_cm / sink_cm) / (depth_cm / sink_cm)
              * np.exp(-marker_nm * nm / sink_cm))
pair_share = d_boron * marker_peak / (d_int * c_eq)
half = marker_peak / (2 * n_intrinsic)
hole_ratio = half + np.sqrt(1 + half**2)

print("TESTS, reduced units (length = range, dose = 1, D = 1)")
print(f"source mean depth                         {MEAN:.5f}")
print(f"Green integral x=3, x'=1, D=0.7           {green_value:.6f}")
print(f"integral at x={PROBE:.0f}, fast release            {w_fast:.5f}")
print(f"integral at x={PROBE:.0f}, slow with recapture     {w_slow:.5f}")
print(f"peak excess in nearest cell, fast / slow  {peak_fast:.5f} / {peak_slow:.5f}")
print(f"inside source x=0.9, run / formula        {w_inside:.5f} / {inside:.5f}")
print(f"deep box t={t_deep:.1f}, run / identity       {w_deep:.5f} / {drop_deep:.5f}")
print(f"deep box, first moment                    {moment_deep:.5f}")
print(f"box of depth 20, t={t_box:.1f}, moment / law  {moment_box:.5f} / {MEAN-back_box:.5f}")
print(f"surface length 0.3, run / formula         {w_surf:.5f} / {MEAN + 0.3:.5f}")
print(f"absorbing back at 20, run / formula       {w_back:.5f} / {MEAN*(1-PROBE/20):.5f}")
print(f"linear sink length 3, run / formula       {w_sink:.5f} / {sink_formula:.5f}")
print(f"changing D, integral of D*u               {w_ramp:.5f}")
print(f"traps, front at 8, run / formula          {w_trap:.5f} / {trap_formula:.5f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature                {temp_c:.0f} C = {temp_c + constants.zero_Celsius:.0f} K")
print(f"released dose              {dose:.1e} cm^-2")
print(f"range, straggle            {range_nm:.0f} nm, {straggle_nm:.0f} nm")
print(f"cluster lifetime, anneal   {lifetime_s:.0f} s, {anneal_s:.0f} s")
print(f"interstitial diffusivity   {d_int:.1e} cm^2/s")
print(f"equilibrium interstitials  {c_eq:.1e} cm^-3")
print(f"boron diffusivity          {d_boron:.1e} cm^2/s")
print(f"marker depth, initial sigma {marker_nm:.0f} nm, {marker_sigma_nm:.0f} nm")
print("EXAMPLE RESULTS")
print(f"source mean depth          {depth_cm/nm:.2f} nm")
print(f"integrated excess          {excess_integral:.3e} s/cm^3 = {excess_integral*1e6:.3e} s/m^3")
print(f"product D*C_eq             {d_int*c_eq:.0f} cm^-1 s^-1")
print(f"equivalent equilibrium time {equivalent_s:.3e} s = {equivalent_s/3600:.1f} h")
print(f"peak C/C_eq at marker (run) {peak_super:.0f}")
print(f"integrated boron diffusivity {boron_dt:.3e} cm^2")
print(f"marker sigma added in quadrature, formula {spread_nm:.2f} nm")
print(f"marker sigma added in quadrature, run     {spread_sim_nm:.2f} nm")
print(f"same without excess        {spread_eq_nm:.2f} nm")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"surface length {surface_len_nm:.0f} nm: integral up by {100*surf_change:.1f} %")
print(f"traps {trap_density:.0e} cm^-3: front at {front_nm:.0f} nm")
print(f"traps: integral at marker down by {100*(1-trap_factor):.1f} %")
print(f"traps: marker sigma added in quadrature {spread_trap_nm:.1f} nm")
print(f"vacancies {vac_eq:.0e} cm^-3, capture radius {capture_nm} nm, D ratio {vac_mobility_ratio:.0f}")
print(f"vacancies pinned at equilibrium: sink length {sink_cm*1e4:.1f} um, down by {100*(1-vac_factor):.2f} %")
print(f"absorbing wafer back at {wafer_nm/1000:.0f} um, endless anneal only: down by {100*marker_nm/wafer_nm:.3f} %")
print(f"finite anneal, missing: run {100*missing:.3f} %, estimate {100*missing_formula:.3f} %")
print(f"boron {marker_peak:.0e} cm^-3: pair / free transport coefficient (not flux) {100*pair_share:.2f} %")
print(f"intrinsic density {n_intrinsic:.0e} cm^-3: hole density up {100*(hole_ratio-1):.1f} %")
print("all tests passed")
```

Output:

```
TESTS, reduced units (length = range, dose = 1, D = 1)
source mean depth                         1.00941
Green integral x=3, x'=1, D=0.7           1.428571
integral at x=5, fast release            1.00941
integral at x=5, slow with recapture     1.00941
peak excess in nearest cell, fast / slow  0.03495 / 0.00207
inside source x=0.9, run / formula        0.78650 / 0.78659
deep box t=200.0, run / identity       0.34950 / 0.34949
deep box, first moment                    1.00941
box of depth 20, t=205.8, moment / law  0.83330 / 0.83330
surface length 0.3, run / formula         1.30942 / 1.30941
absorbing back at 20, run / formula       0.75706 / 0.75706
linear sink length 3, run / formula       0.19611 / 0.19608
changing D, integral of D*u               1.00941
traps, front at 8, run / formula          0.14230 / 0.14195
EXAMPLE INPUTS (rough typical values)
temperature                800 C = 1073 K
released dose              5.0e+13 cm^-2
range, straggle            60 nm, 25 nm
cluster lifetime, anneal   60 s, 600 s
interstitial diffusivity   2.0e-07 cm^2/s
equilibrium interstitials  4.0e+09 cm^-3
boron diffusivity          4.0e-17 cm^2/s
marker depth, initial sigma 300 nm, 10 nm
EXAMPLE RESULTS
source mean depth          60.56 nm
integrated excess          1.514e+15 s/cm^3 = 1.514e+21 s/m^3
product D*C_eq             800 cm^-1 s^-1
equivalent equilibrium time 3.785e+05 s = 105.1 h
peak C/C_eq at marker (run) 5977
integrated boron diffusivity 1.517e-11 cm^2
marker sigma added in quadrature, formula 55.07 nm
marker sigma added in quadrature, run     55.03 nm
same without excess        2.19 nm
NEGLECTED EFFECTS (rough inputs)
surface length 5 nm: integral up by 8.3 %
traps 1e+16 cm^-3: front at 2461 nm
traps: integral at marker down by 22.9 %
traps: marker sigma added in quadrature 48.4 nm
vacancies 1e+11 cm^-3, capture radius 0.5 nm, D ratio 1
vacancies pinned at equilibrium: sink length 28.2 um, down by 1.06 %
absorbing wafer back at 700 um, endless anneal only: down by 0.043 %
finite anneal, missing: run 0.168 %, estimate 0.159 %
boron 1e+17 cm^-3: pair / free transport coefficient (not flux) 0.50 %
intrinsic density 2e+18 cm^-3: hole density up 2.5 %
all tests passed
```
